# Why Vacuum Annealing Can Turn Hafnia on Silicon into Silicide

## Definitions and conventions

A thin film of hafnia, HfO$_2$, lies on silicon, perhaps with a silica interlayer between them. Silicon is in excess. Three reactions matter:

- C: HfO$_2$ + 3Si → HfSi$_2$ + SiO$_2$
- R: SiO$_2$ + Si → 2SiO(gas)
- O: HfO$_2$ + 4Si → HfSi$_2$ + 2SiO(gas)

C is the sealed reaction, which keeps all the oxygen in solids. R is the reduction of silica by silicon. O is the open reaction, whose oxygen can leave as silicon monoxide vapour.

Free energies $G_C$, $G_R$ and $G_O$ are per reaction as written, products minus reactants, with solids pure and SiO at the standard pressure $p_0=1$ bar. A positive value means that the reaction is unfavourable in that standard state. The SiO partial pressure is $p$, the temperature is $T$, and $k$ is Boltzmann's constant. The vapour is ideal, and the solids are taken as pure bulk phases.

The case of interest is $G_C>0$. The question is how silicide can then form at all.

## The open reaction and its threshold

Adding C and R cancels SiO$_2$ and gives O. Free energy is a function of state, so

$$G_O=G_C+G_R .$$

The chemical potential of an ideal gas is its standard value plus $kT\ln(p/p_0)$. Reaction O releases two SiO molecules, so at pressure $p$ its free energy is

$$\Delta G_O(p)=G_C+G_R+2kT\ln\frac{p}{p_0}.$$

Setting this to zero defines the threshold

$$p^*=p_0\exp\left[-\frac{G_C+G_R}{2kT}\right],\qquad \Delta G_O(p)=2kT\ln\frac{p}{p^*}.$$

Below $p^*$ the logarithm is negative and silicide formation is favourable. Vacuum has not changed the sign of $G_C$. It has given the oxygen a different destination: a dilute vapour instead of solid silica.

For the example I take rough typical values, not precise thermochemical data: $G_C=0.5$ eV, independent of temperature, and $G_R=H_R-TS_R$ with $H_R=7.2$ eV and $S_R=3.5$ meV/K. At 1200 K,

$$G_R=7.2-1200\times0.0035=3.0\ \text{eV},\qquad G_O=3.5\ \text{eV}.$$

The open reaction is thus even less favourable than the sealed one when SiO is held at 1 bar. With these parameters $G_O$ would vanish only at 2200 K, far above the melting point of silicon, where the model no longer applies. Producing a gas is not enough; the gas must be kept dilute. With $kT=0.1034$ eV,

$$p^*=p_0\,e^{-3.5/0.2068}=3.4\times10^{-5}\ \text{Torr}.$$

The large $S_R$ comes from the vapour. Treating SiO as an ideal gas of rigid rotors with one harmonic vibration, using a rough bond length of 0.151 nm and a wavenumber of 1240 cm$^{-1}$, gives 2.67 meV/K per molecule at 1200 K and 1 bar. Two molecules carry 5.3 meV/K. This exceeds $S_R$, as it must, because the entropy of the consumed SiO$_2$ and Si is subtracted.

## Where silica fits in

Reaction R has its own equilibrium pressure, by the same argument:

$$p_R=p_0\exp\left[-\frac{G_R}{2kT}\right],\qquad p^*=p_R\exp\left[-\frac{G_C}{2kT}\right].$$

Since $G_C>0$, $p^*$ lies below $p_R$. In the example $p_R=3.8\times10^{-4}$ Torr, about 11 times $p^*$. Leaving out silicate, which is considered later, three ranges follow:

- For $p>p_R$, silica survives on silicon and hafnia survives.
- For $p^*<p<p_R$, silica is reduced and leaves, while hafnia remains on bare silicon.
- For $p<p^*$, hafnia also gives up its oxygen and silicide forms.

Silica and silicide do not coexist at equilibrium here: if both were present, the reverse of C would lower the free energy by $G_C$ per event until one was used up. This resolves the apparent conflict between the two reactions. When silicide is stable, the silica that C would have produced is itself unstable against silicon.

These boundaries were tested by minimising the free energy over the amounts of the phases, with conservation of Hf, Si and O as the constraints and no reaction prescribed. The search gave $3.353\times10^{-5}$ and $3.762\times10^{-4}$ Torr, in agreement with the two formulas.

The sign of $G_C$ sets the order. If $G_C$ were negative, $p^*$ would exceed $p_R$, and a sealed hafnia–silicon couple could react without losing any vapour.

## A sealed vessel stops almost at once

Let the film face a closed, initially empty headspace of volume $V$ at temperature $T$, with no silica present. If reaction O has occurred $\xi$ times, the headspace holds $N=2\xi$ molecules at pressure $p=NkT/V$. The Helmholtz energy of an ideal gas is $N$ times its chemical potential, minus $pV=NkT$. Relative to the unreacted state, therefore,

$$F(\xi)=\xi G_O+2\xi kT\left[\ln\frac{2\xi kT}{Vp_0}-1\right].$$

Differentiating the product $2\xi[\ln(\cdots)-1]$ gives $2[\ln(\cdots)-1]+2$, because $\xi\,d\ln\xi/d\xi=1$. The constants cancel, leaving

$$\frac{dF}{d\xi}=G_O+2kT\ln\frac{p}{p_0}.$$

This vanishes at $p=p^*$. So a little silicide does form in a sealed vessel, until the vapour reaches the threshold. For a headspace of height $H$, the silicide formed per unit area is

$$\frac{\xi}{A}=\frac{p^*H}{2kT}.$$

A 3 nm film with a rough density of $2.8\times10^{22}$ HfO$_2$ per cm$^3$ contains $N_{\rm Hf}=8.4\times10^{15}$ units per cm$^2$. With $H=1$ cm, the converted fraction is only $1.6\times10^{-5}$.

If a silica interlayer is present and large enough to fill the headspace with vapour, R holds the pressure at $p_R$. That is above $p^*$, so no silicide is stable. The interlayer acts as a buffer that protects the hafnia.

## Continuous removal

To find how fast an open system converts, consider first the flux of molecules onto a surface. If their number density is $n=p/kT$ and their mass is $m$, the Maxwell distribution of the normal velocity $v$ gives

$$n\sqrt{\frac{m}{2\pi kT}}\int_0^\infty v\,e^{-mv^2/2kT}\,dv
=n\sqrt{\frac{m}{2\pi kT}}\,\frac{kT}{m}
=\frac{p}{w},\qquad w=\sqrt{2\pi mkT}.$$

SiO escapes through voids and other open paths. I represent them by an effective open area fraction $f$, which also absorbs any incomplete capture of returning molecules. At equilibrium with vapour at $p^*$, the captured flux is $fp^*/w$, and emission must equal it. If the solid reaction is fast enough to keep its source at $p^*$, emission keeps this value when the pressure above the film falls to $p$. The net flux is

$$J=\frac{f}{w}(p^*-p).$$

Let a pump, or a cold wall that retains SiO, remove a gas volume $S$ per unit film area and time. The removed flux is $J=Sp/kT$, so in steady state $p=JkT/S$. Substituting this into the net flux gives $Jw/f=p^*-JkT/S$, and hence

$$J=\frac{p^*}{w/f+kT/S}.$$

The two terms in the denominator are resistances in series: escape from the film, then removal from the headspace. For $S\to0$ the flux vanishes and the sealed case returns. For $S\to\infty$ it tends to $fp^*/w$, the largest flux that this film can emit.

Each HfO$_2$ releases two SiO, so at constant $f$ the conversion time is

$$t=\frac{2N_{\rm Hf}}{J}.$$

For the example, $f=0.01$ and $S=1$ L/s per cm$^2$. A fully open surface at $p^*$ would emit $5.12\times10^{15}$ molecules per cm$^2$ per second. The open fraction reduces this to $5.12\times10^{13}$, and finite removal reduces it further to $4.30\times10^{13}$. Therefore

$$t=\frac{2\times8.4\times10^{15}}{4.30\times10^{13}}\approx390\ \text{s}.$$

The pressure above the film is $5.3\times10^{-6}$ Torr, about 16% of $p^*$. Evaluated there, $\Delta G_O$ is $-0.38$ eV. In this model that free energy is spent in driving SiO through the escape path; the reaction site itself stays close to equilibrium.

The contrast with the sealed vessel is one of accumulation. There the first $10^{-5}$ or so of the film fills the headspace and stops the reaction. Here a headspace of the same height holds even less vapour, but that vapour is replaced again and again.

## Why an inert atmosphere is different

Inert gas does not enter $p^*$, because for ideal gases the threshold concerns the SiO partial pressure. It does slow removal. Across a stagnant layer of thickness $\delta$, with SiO diffusivity $D$ and no SiO at the far side, Fick's law gives

$$J=D\,\frac{p/kT-0}{\delta}=\frac{D}{\delta}\frac{p}{kT}.$$

Comparison with $J=Sp/kT$ shows that $S=D/\delta$. A rough $D=2$ cm$^2$/s at 1 bar and $\delta=1$ cm give $S=2$ cm/s, against 1000 cm/s for the vacuum case. With temperature and $f$ held fixed, the flux falls to $5.3\times10^{11}$ cm$^{-2}$ s$^{-1}$ and the conversion time rises to $3.1\times10^4$ s, about 80 times longer. A 30 s anneal would convert about 0.1% of a film without an interlayer; a 1 nm silica interlayer would first take about 730 s to leave. In a perfectly pure gas the reaction is still thermodynamically allowed, but its product leaves too slowly. Real gas is rarely that pure: O$_2$ diffusing in across the same layer with a similar diffusivity, if fully retained, cancels the loss at about $p^*/2$, or 0.02 ppm of 1 bar. In practice residual oxygen can therefore be what stops the reaction.

## The interlayer delays conversion

A 1 nm silica interlayer with a rough density of $2.2\times10^{22}$ cm$^{-3}$ contains $2.2\times10^{15}$ SiO$_2$ per cm$^2$. While R keeps the source at $p_R$, silicide cannot form. The flux is larger than before by $p_R/p^*=11.2$, and each SiO$_2$ releases two SiO. The delay is

$$t_{\rm silica}=\frac{2\times2.2\times10^{15}}{11.2\times4.30\times10^{13}}\approx9\ \text{s}.$$

This is the delay when R is fast enough to keep the source close to $p_R$; a slower R lengthens it. The order of events, silica first and silicide afterwards, requires less: R, at $p^*$, must supply SiO at least as fast as it escapes. To see the condition, let silica and hafnia share one pore. Measure pressure in units of $p^*$, writing $q=p/p^*$ and $r=p_R/p^*$, and choose the time unit so that escape removes $q$ molecules per unit time, counted in units of the hafnia content. If R is treated as an elementary step, whose reverse needs two SiO, mass action gives the net rate $a(r^2-q^2)$, with rate constant $a$. This form is an assumption; a first-order law $a(r-q)$ would move the limit on $a$ found below to about 0.05 without changing the ordering condition. With silica as the only source,

$$2a(r^2-q^2)=q.$$

The left side falls with $q$ and the right side rises. The solution therefore has $q\ge1$ if the left side is at least as large as the right at $q=1$:

$$2a(r^2-1)\ge1.$$

For $r=11.2$ this requires $a\gtrsim0.004$. At that limit the source sits near $p^*$ instead of $p_R$, so the delay is about 100 s, not 9 s. A rate simulation, with a rate constant of 100 for silicide formation, tested both sides. For $a=100$, no silicide formed before the silica had gone. For $a=0.001$, 78% of the hafnia had converted by the time the silica was exhausted. Silica and silicide were then present together, but not at equilibrium; the simulation omitted their direct solid-state reaction.

## Temperature and neglected effects

With $G_O=H_O-TS_O$,

$$\ln\frac{p^*}{p_0}=-\frac{H_O}{2kT}+\frac{S_O}{2k}.$$

The slope against $-1/kT$ is therefore $H_O/2=(0.5+7.2)/2=3.85$ eV. The half appears because two molecules share the enthalpy of one reaction. At fixed $f$ and $S$, the vacuum conversion time is about $1.1\times10^4$ s at 1100 K and 23 s at 1300 K.

The times depend strongly on the thermochemical inputs. Values of 0.2 and 0.8 eV for $G_C$ give times of about 90 and 1700 s. Reported formation enthalpies of HfO$_2$ and HfSi$_2$ differ by tens of kJ/mol, so $G_C$ is uncertain by several tenths of an eV and some combinations put it near zero; a positive $G_C$ is an assumption of this example. An equal error in $G_R$ has the same effect on these conversion times, because only the sum $G_C+G_R$ enters $p^*$. It also changes $p_R$, and with it the silica delay, which does not depend on $G_C$ when R is fast. An interface energy change of 1 J/m$^2$ amounts to 0.074 eV per Hf in this film, which would change $p^*$ by a factor of about 1.4, in a direction set by its sign.

Hafnium silicate, HfSiO$_4$, can also form from the two oxides. Let its free energy of formation from them be $G_S$, roughly $-0.1$ eV. The reaction HfSiO$_4$ + Si → HfO$_2$ + 2SiO then costs $G_R-G_S$, so silicate decomposes below $p_Re^{G_S/2kT}=2.3\times10^{-4}$ Torr. Above that pressure, silica in contact with hafnia tends to become silicate, so there the earlier description, with separate silica and hafnia, applies only if this reaction is too slow to matter. Below it the earlier ranges are unchanged. The decomposition pressure is still above $p^*$, so silicate does not move the silicide threshold. That conclusion holds while $|G_S|<G_C$. If instead $G_C+G_S<0$, the sealed reaction 2HfO$_2$ + 3Si → HfSi$_2$ + HfSiO$_4$ is favourable even with $G_C>0$, and hafnia has no stable range on silicon. The uncertainty in both values is too large to exclude this case. Silicate does, however, hold its oxygen more tightly than silica: if the interlayer first turns into silicate, the delay estimated above rises from 9 to about 15 s, even when the reduction is fast.

Residual oxygen opposes the loss. Each O$_2$ supplies two oxygen atoms, whereas each SiO removes one. If every O$_2$ molecule that strikes the film is retained, $6\times10^{-8}$ Torr of O$_2$ at 300 K cancels the vacuum loss. A smaller capture probability raises this limit. Evaporation of silicon is minor by comparison: its rough vapour pressure is $1.3\times10^{-9}$ Torr. Conversion of the hafnia consumes 6.7 nm of silicon, half of it entering the silicide and half leaving as SiO.

## Relation to real gate stacks

Hafnia a few nanometres thick on about a nanometre of silica is typical of gate stacks, and 1200 K lies in the range of high-temperature processing. The constant open fraction is a strong simplification. Real films can decompose at voids that grow sideways, so conversion is patchy and can accelerate as the open area grows, until removal from the headspace or the solid reaction limits it. Raising $f$ from 0.01 to 0.1, with all else fixed, shortens the calculated vacuum time from 390 to about 95 s; the gain is less than tenfold because removal from the headspace then limits the flux. This follows from the chosen $S$. At these pressures molecules cross the headspace without collisions, and $S=1$ L/s per cm$^2$ corresponds to a facing wall that retains only about 5% of the SiO striking it. A cold wall that retains all of it acts as $S\to\infty$, giving about 330 and 33 s, the full tenfold gain. An intact film with no escape path has $f=0$ and does not convert by this route. A dense cap laid over the hafnia before annealing should therefore suppress silicide formation, provided that it stays continuous and does not itself take oxygen from the hafnia. The calculated times are estimates for this escape model, not measured lifetimes.

## Computed results

```
temperature: 1200 K
sealed reaction free energy Gc (rough): 0.5 eV
silica reduction enthalpy (rough): 7.2 eV
silica reduction entropy (rough): 3.5 meV/K
SiO entropy at 1 bar, per molecule: 2.671 meV/K
SiO bond length used (rough): 0.151 nm
SiO wavenumber used (rough): 1240 1/cm
thermal energy kT: 0.1034 eV
silica reduction free energy Gr: 3 eV
open reaction free energy, SiO at 1 bar: 3.5 eV
temperature where that is zero: 2200 K
silica-reduction pressure pR: 0.0003762 Torr
silicide threshold p*: 3.353e-05 Torr
pR/p*: 11.22
silicide boundary from phase search: 3.353e-05 Torr
silica boundary from phase search: 0.0003762 Torr
hafnia thickness: 3 nm
silica interlayer thickness: 1 nm
HfO2 density (rough): 2.8e+22 1/cm3
SiO2 density (rough): 2.2e+22 1/cm3
HfO2 units per area: 8.4e+15 1/cm2
SiO2 units per area: 2.2e+15 1/cm2
sealed headspace height: 1 cm
hafnia fraction converted when sealed: 1.606e-05
open area fraction: 0.01
SiO flux at p*, fully open surface: 5.121e+15 1/(cm2 s)
vacuum removal speed: 1 L/(s cm2)
SiO flux, vacuum: 4.304e+13 1/(cm2 s)
SiO pressure above film, vacuum: 5.349e-06 Torr
open free energy at that pressure: -0.3796 eV
silica interlayer removal time, vacuum: 9.112 s
hafnia conversion time, vacuum: 390.3 s
SiO diffusivity at 1 bar (rough): 2 cm2/s
stagnant layer thickness: 1 cm
SiO flux, inert gas: 5.34e+11 1/(cm2 s)
hafnia conversion time, inert gas: 3.146e+04 s
inert/vacuum time ratio: 80.6
p* at 1100 K: 1.136e-06 Torr
vacuum conversion time at 1100 K: 1.095e+04 s
p* at 1300 K: 0.0005878 Torr
vacuum conversion time at 1300 K: 23.33 s
temperature slope of ln p*: 3.85 eV
slow silica case: hafnia converted before silica ends: 0.7849
silicate formation free energy (rough): -0.1 eV
silicate decomposition pressure: 0.0002319 Torr
interface energy of 1 J/m2, per Hf: 0.0743 eV
vacuum conversion time if Gc = 0.2 eV: 91.51 s
vacuum conversion time if Gc = 0.8 eV: 1665 s
O2 pressure at 300 K that cancels oxygen loss: 6.003e-08 Torr
silicon sublimation enthalpy (rough): 4.6 eV
silicon sublimation entropy (rough): 1.5 meV/K
silicon vapour pressure: 1.305e-09 Torr
silicon density (rough): 5e+22 1/cm3
silicon consumed by hafnia conversion: 6.72 nm
```
